APPENDIX. THRESHOLD GAIN FOR SPIN WAVES UNDER A CIRCULAR CONTACT

Conventions and premises. A ferromagnetic film lies in the xy plane and is magnetised along +z. Its magnetisation is M_s m with |m| = 1, uniform through the thickness t. Precession obeys ∂m/∂t = −γ m × B with γ > 0. The field B consists of a uniform internal field B₀ along z and the exchange field (2κ/M_s)∇²m, where κ is the exchange stiffness. The dynamic dipolar field and the magnetic field of the current are left out. A current I flows uniformly through the disc ρ < r, and the film extends without limit beyond it. All quantities are taken to first order in the transverse components m_x and m_y. Gain and damping are quoted as rates of amplitude, so |amplitude|² changes at twice these rates. J_n and Y_n are Bessel functions, and H_n = J_n + iY_n.

PROBLEM 1. The amplitude equation

Transverse components relax at the rate G throughout the film. In the disc the current adds the torque sI m × (m × z), with z the unit vector along the normal and sI > 0. Find the equation of motion for a = m_x − i m_y and the dispersion relation without gain and damping.

Solution. With m_z = 1 to first order, the precession term gives

∂m_x/∂t = −(ω₀ − D∇²) m_y,
∂m_y/∂t = +(ω₀ − D∇²) m_x,

where ω₀ = γB₀ and D = 2γκ/M_s. Subtracting i times the second line from the first gives ∂a/∂t = −i(ω₀ − D∇²)a.

For the torque, m × (m × z) = m(m·z) − z. Its transverse part is (m_x, m_y) to first order, so it contributes +sI a. Relaxation contributes −G a. With Θ = 1 for ρ < r and Θ = 0 for ρ > r,

∂a/∂t = −i(ω₀ − D∇²)a − G a + sI Θ a.   (1)

A plane wave a ∝ exp[i(k·x − ωt)] with G = I = 0 gives ω = ω₀ + Dk². Its group velocity is 2Dk, directed along k.

PROBLEM 2. What the current has to supply

Show from (1) that, in a steady oscillation, the gain in the disc covers the intrinsic loss there and an outward flow through the edge. Relate this flow to energy.

Solution. Multiply (1) by a*, the complex conjugate of a, and take twice the real part. The ω₀ term drops out, and the exchange term is iD(a*∇²a − a∇²a*) = −2D Im(a*∇²a). Since Im(∇a*·∇a) = 0, this is a divergence:

∂|a|²/∂t = −∇·j + 2(sIΘ − G)|a|², with j = 2D Im(a*∇a).

For a steady oscillation a = f(x, y) exp(−iωt) the left side is zero. Integration over the disc gives

(sI − G) ∫ |f|² dS = ½ ∮ j_ρ dl.   (2)

The integral on the left covers ρ < r, and the one on the right runs around ρ = r.

The exchange energy density is κ|∇m|². Its time derivative is ∇·(2κ ∂m/∂t·∇m) − 2κ ∂m/∂t·∇²m, so the energy flux is −2κ ∂m/∂t·∇m. For the steady oscillation this equals −2κ Re(iω f*∇f) = 2κω Im(f*∇f) = (M_s ω/2γ) j. The right side of (2) is therefore proportional to the power that leaves the disc as spin waves. Radiation requires gain beyond G.

PROBLEM 3. The matching condition

Consider an axially symmetric steady oscillation with no incoming wave. Reduce (1) to one complex equation for the frequency and the gain.

Solution. Let ξ = ρ/r and define the real numbers

u = (ω − ω₀)r²/D,  p = sI r²/D,  q = G r²/D.

Inserting a = f(ξ) exp(−iωt) in (1) and dividing by iD/r² gives

f″ + f′/ξ + (u + iq − ipΘ) f = 0.   (3)

Put w = u + iq and v = w − ip. The solution that is finite at the centre is f = J₀(√v ξ) for ξ < 1. Outside, f = C H₀(√w ξ), with the root chosen so that Im √w ≥ 0, and √w > 0 when q = 0 and u > 0. At large ξ this function varies as exp(i√w ξ)/√ξ. It runs outward for q = 0 and decays for q > 0.

The coefficients in (3) are bounded, so f and f′ are continuous at ξ = 1. With J₀′ = −J₁ and H₀′ = −H₁, dividing the two continuity conditions gives

P(v) = Q(w),   (4)
P(v) = √v J₁(√v)/J₀(√v),  Q(w) = √w H₁(√w)/H₀(√w).

The real and imaginary parts of (4) determine the two real unknowns u and p for a given q.

PROBLEM 4. The radiative threshold

Solve (4) for q = 0 by iteration from u = 1.43, p = 1.86, and check the answer against the balance (2).

Solution. The slopes of P and Q follow from d[xJ₁(x)]/dx = xJ₀(x) and from the same relation for H₁ and H₀:

dP/dv = ½(1 + P²/v),  dQ/dw = ½(1 + Q²/w).   (5)

For the mismatch R = P − Q at q = 0 one has ∂R/∂u = dP/dv − dQ/dw and ∂R/∂p = −i dP/dv. Real corrections δu and δp are found from the real and imaginary parts of

R + (∂R/∂u) δu + (∂R/∂p) δp = 0.

Repeating the correction until R vanishes gives

u₀ = 1.428,  p₀ = 1.863.

The wave number outside the disc is k = √u₀/r = 1.19/r. This root defines the fundamental mode treated below. In the absence of intrinsic damping its threshold is

sI = p₀ D/r² = 1.86 D/r².   (6)

For the check, write x₀ = √u₀ and z₀ = √(u₀ − ip₀). In scaled form (2) reads

p₀ ∫₀¹ |J₀(z₀ξ)|² ξ dξ = Im(f*f′) at ξ = 1.

From outside, f = C H₀(x₀ξ) with |C|² = |J₀(z₀)|²/|H₀(x₀)|². The Wronskian J₀(x)Y₀′(x) − Y₀(x)J₀′(x) = 2/(πx) makes the right side equal to 2|C|²/π. Hence

p₀ = 2|J₀(z₀)|² / [π |H₀(x₀)|² ∫₀¹ |J₀(z₀ξ)|² ξ dξ].

Numerical integration of the right side gives 1.863, in agreement with the root. The whole of p₀ is thus outward radiation.

PROBLEM 5. Patterns that vary around the contact

Let f depend on the azimuth φ as exp(imφ) with integer m ≠ 0, again with q = 0 and u > 0. Show that such a pattern needs a larger gain than (6).

Solution. It suffices to take n = |m| ≥ 1, because the radial equation contains m². With x = √u it reads

(ξf′)′ + (x²ξ − n²/ξ) f = ipΘ ξ f,

and outside the disc f = C H_n(xξ). Multiply by J_n(xξ), which solves the same equation with zero on the right, and integrate from 0 to 1. Two partial integrations and the Wronskian of J_n and H_n give

2iC/π = ip ∫₀¹ J_n(xξ) f ξ dξ.

The balance of Problem 2 gives p ∫₀¹ |f|² ξ dξ = 2|C|²/π. Insert C from the line above and apply the Cauchy–Schwarz inequality:

p ∫₀¹ |f|² ξ dξ ≤ (πp²/2) ∫₀¹ J_n²(xξ) ξ dξ · ∫₀¹ |f|² ξ dξ.

Therefore

p ≥ (2/π) / ∫₀¹ J_n²(xξ) ξ dξ.   (7)

The identity J₀² + 2(J₁² + J₂² + …) = 1 implies J_n² ≤ ½ for n ≥ 1. The integral in (7) is then at most ¼, and p ≥ 8/π = 2.55. This exceeds p₀, so each pattern with m ≠ 0 has a higher radiative threshold than the fundamental mode.

The derivation of (7) also holds for n = 0, where the integral is ½[J₀²(x) + J₁²(x)]. At x = x₀ the bound is 1.82, which lies below p₀ as it must.

PROBLEM 6. Adding weak intrinsic damping

Find the threshold of the fundamental mode to first order in G, first for damping confined to the disc and then for damping in the whole film. Show that the mode grows when the gain exceeds the threshold.

Solution. If the damping acts in the disc alone, then w = u and v = u − i(p − q). Equation (4) is the undamped problem with p replaced by p − q. Hence p = p₀ + q, and sI = G + p₀D/r².

If the damping acts everywhere, w = u + iq. Near w = u₀, equation (4) defines a smooth function v = V(w), because dP/dv ≠ 0 at the root. From v = w − ip,

p = i[V(w) − w].

Equation (5), with P = Q at the root and v₀ = u₀ − ip₀, gives

V′(u₀) = (1 + P²/u₀)/(1 + P²/v₀).

Write N = 1 − V′(u₀) = N₁ + iN₂ with N₁ and N₂ real. For a frequency shift δu and weak damping q,

p = p₀ − iN(δu + iq) = p₀ + Nq − iNδu.

Because p is real, the imaginary part N₂q − N₁δu must vanish, so δu = N₂q/N₁. The real part is then

p = p₀ + cq,  c = (N₁² + N₂²)/N₁.   (8)

The numbers are N₁ = 0.603, N₂ = 0.492 and c = 1.004. With c replaced by 1, which changes the threshold by 0.0043 G,

sI = G + 1.86 D/r².   (9)

This is the threshold for weak intrinsic damping, G r²/D ≪ 1. The first term replaces intrinsic loss, and the second supplies the energy radiated out of the disc.

For growth, let a ∝ exp[(λ − iω)t] with real λ. In (1) this replaces G by G + λ. Equation (8) then gives, for small G + λ > 0,

λ = (sI − p₀D/r²)/c − G.

Since c > 0, λ is positive when sI exceeds cG + p₀D/r², and negative just below it.

PROBLEM 7. A Co film under a contact of 10 nm radius

Apply (9) to a model film that stands for a Co film under a point contact of radius r = 10 nm. The parameters of the model are assumed:

exchange stiffness κ = 1.5 × 10⁻¹¹ J/m
magnetisation M_s = 1.4 × 10⁶ A/m
g-factor g_L = 2, with γ = g_L μ_B/ħ
thickness t = 1 nm
intrinsic damping rate G = 1.5 × 10⁹ s⁻¹
spin-transfer efficiency η = 0.3

Here η is defined by the transverse angular momentum that each electron delivers to the disc, η(ħ/2)|a|. Find the threshold gain, the threshold current and the wavelength of the radiated wave.

Solution. The exchange coefficient is D = 2γκ/M_s = 3.77 × 10⁻⁶ m²/s, and D/r² = 3.77 × 10¹⁰ s⁻¹. The damping parameter is q = G r²/D = 0.0398, which is small compared with 1, as (9) requires. The two parts of the threshold gain are

intrinsic: G = 1.5 × 10⁹ s⁻¹
radiative: p₀D/r² = 7.02 × 10¹⁰ s⁻¹
total: sI = 7.17 × 10¹⁰ s⁻¹

Radiation accounts for 97.9 % of the total. Solving (4) at this q without expansion, with damping in the whole film, gives 7.17 × 10¹⁰ s⁻¹. The two totals differ by 0.0027 %.

To convert gain into current, let e be the elementary charge. The disc has the angular momentum M_s πr²t/γ. Electrons arrive at the rate I/e, so the amplitude grows at the rate

sI = ηħγ I/(2e M_s πr²t).

This gives s = 3.95 × 10¹³ A⁻¹ s⁻¹ and the threshold current

I = (G + p₀D/r²)/s = 1.82 mA.

The radiative part of the current simplifies when D and s are inserted:

I_rad = (p₀D/r²)/s = 4πp₀ eκt/(ηħ) = 1.78 mA.

The radius cancels, because both D/r² and s vary as 1/r². The magnetisation cancels as well. The intrinsic part, G/s, is proportional to r². Shrinking the contact at fixed η therefore lowers the threshold current towards I_rad, but not below it.

To leading order in q, the wave leaves the contact with k = √u₀/r, and its wavelength is 2πr/√u₀ = 52.6 nm. For the model film, the threshold gain is thus 7.17 × 10¹⁰ s⁻¹, reached at 1.82 mA, and most of it feeds the outgoing spin wave.